# Nonradiative Carrier Capture from Displaced Oscillators: Line Sums and Activated Limit

A deep defect can capture a carrier without emitting light by passing the released energy to lattice vibrations. Two shortcuts for this rate fail. The first is the activated law $e^{-E_b/kT}$, extended to low temperature: for the model defect worked out below it gives $2.7\times10^{-13}$ cm³/s at 77 K, where the quantum sum gives $1.3\times10^{-10}$ cm³/s, about 500 times more. The second is to evaluate the quantum sum as it stands. With one undamped mode it is a comb of delta functions, so the rate is zero or infinite, and a narrow broadening returns a value set largely by its width and by how close the capture energy lies to a line.

## The model

Let $Q$ be one mass-weighted coordinate. With the carrier at the band edge and the defect empty, the potential is $U_i$; after capture it is $U_f$:

$$U_i=\Delta E+\tfrac12\omega^2Q^2,\qquad U_f=\tfrac12\omega^2(Q-\Delta Q)^2 .$$

Here $\Delta E$ is the capture energy between the minima. The relaxation energy and the Huang–Rhys factor are

$$\lambda=\tfrac12\omega^2\Delta Q^2,\qquad S=\lambda/\hbar\omega .$$

The electronic states are chosen unmixed at $Q=0$, so to first order their coupling is $WQ$. The centre is neutral and has one capture configuration. Vibrations in the initial state are thermal, with $w_m=(1-e^{-u})e^{-um}$ and $u=\hbar\omega/kT$. The coupling acts once, and the captured state relaxes before the carrier can return.

One carrier in a volume $V$ has density $1/V$, so its capture rate $r$ gives the coefficient $C=Vr$. The golden rule yields

$$C=V\frac{2\pi}{\hbar}W^2\sum_{mn}w_m|\langle m|Q|n\rangle|^2\,\delta(\Delta E+E_m-E_n),\tag{1}$$

where $m$ labels initial and $n$ final vibrational levels. A band state's amplitude at the defect scales as $V^{-1/2}$, so $VW^2$, and hence $C$, does not depend on $V$.

## Two lines by hand

Take zero temperature, so that $m=0$, and keep the final levels $n=0,1$. Use $y=Q\sqrt{\omega/\hbar}$. The displacement becomes $Y=\Delta Q\sqrt{\omega/\hbar}=\sqrt{2S}$, and the states are

$$\phi_0(y)=\pi^{-1/4}e^{-y^2/2},\qquad \phi_0(y-Y),\qquad \sqrt2\,(y-Y)\phi_0(y-Y).$$

Completing the square gives

$$\phi_0(y)\phi_0(y-Y)=e^{-Y^2/4}\,\pi^{-1/2}e^{-(y-Y/2)^2}.$$

This is $e^{-S/2}$ times a normalized Gaussian. Write $y=Y/2+t$, with $\langle t\rangle=0$ and $\langle t^2\rangle=1/2$. Then

$$\langle0|0\rangle=e^{-S/2},\qquad \langle0|1\rangle=\sqrt2\,\langle t-Y/2\rangle e^{-S/2}=-\sqrt S\,e^{-S/2},$$

$$\langle0|y|0\rangle=\tfrac Y2e^{-S/2},\qquad \langle0|y|1\rangle=\sqrt2\,\langle t^2-Y^2/4\rangle e^{-S/2}=\frac{1-S}{\sqrt2}e^{-S/2}.$$

Divide each coordinate element by its overlap. The ratios are $Y/2$ and $(S-1)/\sqrt{2S}=Y(S-1)/(2S)$. Both have the form $Y(S-p)/(2S)$ with $p=n-m$.

The pattern is general. The vibrational Hamiltonians $h_i$ and $h_f$, measured from their own minima, differ by

$$h_i-h_f=\omega^2\Delta Q\,Q-\lambda .$$

Take this between $\langle m|$ and $|n\rangle$. The left side gives $(E_m-E_n)\langle m|n\rangle=-p\hbar\omega\langle m|n\rangle$. Since $\omega^2\Delta Q=2\lambda/\Delta Q$,

$$\langle m|Q|n\rangle=\Delta Q\,\frac{S-p}{2S}\langle m|n\rangle.\tag{2}$$

Energy conservation sets $p\hbar\omega=\Delta E$, and the factor becomes

$$Q_c=\Delta Q\,\frac{\lambda-\Delta E}{2\lambda}.$$

Solving $U_i=U_f$ gives this same point. For equal frequencies, linear coupling therefore acts as a constant coupling $WQ_c$ taken at the crossing. If $\Delta E=\lambda$, then $Q_c=0$ and this contribution vanishes for a carrier at the band edge; the carrier's kinetic energy and terms left out of $WQ$ then matter.

## The thermal strength of a line

All transitions with the same $p$ share one energy. Their total weight is $F_p=\sum_m w_m|\langle m|m+p\rangle|^2$, found from

$$G(\theta)=\sum_pF_pe^{ip\theta}=\left\langle e^{-i\theta N}\mathcal D(\alpha)e^{i\theta N}\mathcal D(-\alpha)\right\rangle,\qquad \alpha=\sqrt S .$$

Here $N=a^\dagger a$ counts initial quanta, and $\mathcal D(\gamma)=e^{\gamma a^\dagger-\gamma^*a}$ turns initial states into displaced final states. Because $e^{-i\theta N}a^\dagger e^{i\theta N}=e^{-i\theta}a^\dagger$, the first three factors combine to $\mathcal D(\alpha e^{-i\theta})$. Multiplying by $\mathcal D(-\alpha)$ adds the displacements and gives a factor from half the commutator of the exponents:

$$\mathcal D(\alpha e^{-i\theta})\mathcal D(-\alpha)=e^{iS\sin\theta}\,\mathcal D(\gamma),\qquad |\gamma|^2=2S(1-\cos\theta).$$

For the thermal average, write $\mathcal D(\gamma)=e^{-|\gamma|^2/2}e^{\gamma a^\dagger}e^{-\gamma^*a}$. Only equal powers of $a^\dagger$ and $a$ survive. With $\bar n=1/(e^u-1)$, summing the geometric distribution gives $\langle a^{\dagger k}a^k\rangle=k!\,\bar n^k$. Hence

$$\langle\mathcal D(\gamma)\rangle=e^{-|\gamma|^2/2}\sum_k\frac{(-|\gamma|^2\bar n)^k}{k!}=e^{-|\gamma|^2(\bar n+1/2)},$$

$$G=\exp\!\left[-S(2\bar n+1)+S(\bar n+1)e^{i\theta}+S\bar n e^{-i\theta}\right].$$

Now set $e^{i\theta}=t\sqrt{\bar n/(\bar n+1)}=te^{-u/2}$. The last two terms become $\tfrac z2(t+1/t)$ with $z=2S\sqrt{\bar n(\bar n+1)}=S/\sinh(u/2)$. The Bessel generating function $e^{z(t+1/t)/2}=\sum_pI_p(z)t^p$, with $t^p=e^{ip\theta}e^{pu/2}$, gives

$$F_p=\exp\!\left[-S\coth\frac u2+\frac{pu}2\right]I_p\!\left(\frac{S}{\sinh(u/2)}\right).\tag{3}$$

In a solid, damping and a sufficient spread of phonon energies can fill the gaps between lines. The rate meant here is the line weight per phonon spacing:

$$C=V\frac{2\pi}{\hbar}(WQ_c)^2\frac{F_p}{\hbar\omega},\qquad p=\frac{\Delta E}{\hbar\omega}.\tag{4}$$

For non-integer $p$, a Bessel function of real order supplies a smooth interpolation. That is a choice of envelope, not a property of the isolated mode.

## Broadening that can be trusted

Replace each delta function by a Gaussian of standard deviation $s$, in units of $\hbar\omega$. Try $s=0.2$. A target on a line receives $1/(0.2\sqrt{2\pi})=1.99$ times the envelope. Midway between two nearly equal lines it receives $2\times1.99\,e^{-0.5^2/(2\times0.2^2)}=0.175$ times. The width is too small.

Poisson's formula, $\sum_pf(p)=\sum_k\int f(x)e^{2\pi ikx}dx$, shows how fast this improves. The $k=0$ term is the smooth result. For a slowly varying envelope, the terms $k=\pm1$ add the relative ripple

$$2e^{-2\pi^2s^2}\cos2\pi p .$$

A large width brings a different error. Let $d$ be the target minus the line position, and let the line strength near the target be $A e^{-ad-cd^2/2}$, so $a$ is its logarithmic slope and $-c$ its curvature. Multiply the Gaussian by $e^{\kappa d}$. Completing the square gives

$$\int\frac{dd}{s\sqrt{2\pi}}\,e^{-d^2/2s^2+(\kappa-a)d-cd^2/2}=\frac{1}{\sqrt{1+cs^2}}\exp\!\left[\frac{(\kappa-a)^2s^2}{2(1+cs^2)}\right].\tag{5}$$

A plain Gaussian has $\kappa=0$ and keeps the whole exponential factor, which grows with both the slope and the width. The choice $\kappa=a$ removes it, and $a$ need not be known: (5) is smallest there. The discrete sum is convex in $\kappa$, being a sum of exponentials with positive weights, so a one-dimensional minimization finds the value. At the minimum the weighted lines are centred on the target. The method needs a smooth envelope and is unsuitable near $p=S$, where (2) vanishes.

A steep case shows the gain. For $S=4$, $p=20$, $u=4$ and $s=0.6$, the plain Gaussian gives 1.46 times the envelope value and the balanced kernel 0.99 times.

## The general procedure

Let the final frequency be $\rho\omega$. In units of $\hbar\omega$,

$$h_f=\tfrac12(p_y^2+y^2)+\tfrac12(\rho^2-1)y^2-\rho^2Yy+\tfrac12\rho^2Y^2,$$

where $p_y$ is the momentum conjugate to $y$.

1. Build this matrix in the initial oscillator basis. The first term is diagonal, $m+\tfrac12$, and $y$ has elements $\sqrt{(m+1)/2}$ between neighbours. Diagonalize it; the eigenvectors hold the overlaps.
2. Apply the matrix $y$ to the eigenvectors and multiply by $\sqrt{\hbar/\omega}$ to obtain $\langle m|Q|n\rangle$. This also holds for $\rho\ne1$, where (2) does not.
3. Weight every squared element by $w_m$, place it at $E_n-E_m$, and sum with the balanced kernel at $\Delta E$.
4. Increase the basis and the numbers of initial and final levels. Then vary $s$, with the target on a line and midway between lines.

A final state $n$ reaches out to about $y=Y+\sqrt{(2n+1)/\rho}$ in coordinate and $\sqrt{(2n+1)\rho}$ in momentum, so a basis of $N$ states needs $\sqrt{2N}$ comfortably above both. The momentum can set the limit when the final mode is stiffer. The sums below use 400 basis states, 100 initial levels and 130 final levels.

## The activated limit and its first corrections

For integer $p$, $I_p(z)=\frac1{2\pi}\int_{-\pi}^{\pi}e^{z\cos\varphi-ip\varphi}d\varphi$. Shift the path to $\varphi=-i\eta+x$ with $\sinh\eta=p/z$. The exponent is then stationary at $x=0$, with value $\sqrt{p^2+z^2}-p\eta$ and second derivative $-\sqrt{p^2+z^2}$. The Gaussian integral gives

$$I_p(z)\simeq\frac{\exp[\sqrt{p^2+z^2}-p\,\mathrm{arsinh}(p/z)]}{\sqrt{2\pi}\,(p^2+z^2)^{1/4}},$$

with a relative error of order $1/\sqrt{p^2+z^2}$. At high temperature $z\simeq2S/u$ is large, and the exponent expands as $z-p^2/(2z)+p^4/(24z^3)$. Combine it with (3), using

$$-S\coth\frac u2+z=-S\tanh\frac u4=-\frac{Su}4+\frac{Su^3}{192},\qquad \frac{p^2}{2z}=\frac{p^2u}{4S}+\frac{p^2u^3}{96S}.$$

The terms linear in $u$ are $-u(p-S)^2/(4S)$, which equals $-E_b/kT$ with

$$E_b=\frac{(\Delta E-\lambda)^2}{4\lambda}.$$

The prefactor tends to $\sqrt{u/(4\pi S)}=\hbar\omega/\sqrt{4\pi\lambda kT}$. Equation (4) becomes

$$C_{\rm act}=V\frac{2\pi}{\hbar}\frac{(WQ_c)^2}{\sqrt{4\pi\lambda kT}}\,e^{-E_b/kT}.\tag{6}$$

Corrections come from three places. The Gaussian integral leaves out the quartic term $zx^4/24$ of the exponent; with $\langle x^4\rangle\simeq3/z^2$ this adds $1/(8z)\simeq u/(16S)$. This form holds for $z\gg p$, and it is the largest correction as $u\to0$. In the model below $u/(16S)$ is only 0.005 at 300 K and 0.002 at 900 K; at 300 K, where $z$ is close to $p$, the cubic term of the shifted exponent cancels most of it. It is dropped here. The other two are the cubic part of the exponent and the quadratic part of the prefactor:

$$\ln\frac{C}{C_{\rm act}}\simeq\frac{u^3(S^2-p^2)^2}{192S^3}+u^2\left(\frac1{48}-\frac{p^2}{16S^2}\right).\tag{7}$$

The first term is positive unless $p=S$. It is a net quantum correction, not the share of the rate from levels below the crossing: those levels add to the rate, while levels above it supply less than the classical average. In the model below at 900 K the levels below the crossing give $0.21\,C_{\rm act}$ and those above $0.79\,C_{\rm act}$, while the first term is only 0.02. The second lowers the rate when $p>S/\sqrt3$.

Equation (6) also has a classical reading. The thermal probability density of $Q_c$ is $\omega(2\pi kT)^{-1/2}e^{-\omega^2Q_c^2/2kT}$, and integrating the delta function of $U_i-U_f$ over $Q$ divides it by the slope difference $\omega^2\Delta Q$. Since $\omega^2Q_c^2/2=E_b$, the result is (6). For unequal frequencies, the same average is summed over all crossings.

## A model deep centre in GaAs

The carrier is a conduction electron. Take $\hbar\omega=25$ meV, $\Delta Q=2$ amu$^{1/2}$ Å, $\Delta E=0.60$ eV, $W=0.02$ eV/(amu$^{1/2}$ Å) and $V=1$ nm³. These are rough typical magnitudes, not data for an identified defect. They give $\lambda=0.299$ eV, $S=11.96$, $p=24$, $Q_c=-1.007$ amu$^{1/2}$ Å and $E_b=75.7$ meV. The crossing lies on the side away from the final minimum because $\Delta E>\lambda$.

At 300 K, $kT=25.85$ meV, $u=0.967$, and (3) gives $F_p=5.48\times10^{-3}$. With $|WQ_c|=0.0201$ eV and $2\pi/\hbar=9.55\times10^{15}$ eV⁻¹ s⁻¹,

$$C=10^{-21}\times9.55\times10^{15}\times(0.0201)^2\times\frac{5.48\times10^{-3}}{0.025}=8.5\times10^{-10}\ \text{cm}^3/\text{s}.$$

Dividing by the mean thermal speed $\sqrt{8kT/\pi m}=4.16\times10^7$ cm/s, with $m=0.067$ electron masses, gives a cross-section of $2.0\times10^{-17}$ cm².

| $T$ (K) | $C$ from (4) (cm³/s) | $C_{\rm act}$ (cm³/s) |
|---|---|---|
| 77 | $1.34\times10^{-10}$ | $2.71\times10^{-13}$ |
| 150 | $2.64\times10^{-10}$ | $5.01\times10^{-11}$ |
| 300 | $8.48\times10^{-10}$ | $6.63\times10^{-10}$ |
| 600 | $2.05\times10^{-9}$ | $2.03\times10^{-9}$ |
| 900 | $2.69\times10^{-9}$ | $2.70\times10^{-9}$ |

The 900 K row examines the limit; it is not an operating temperature. At 300 K the two terms of (7) are $0.52$ and $-0.22$, predicting a ratio of 1.35 against the actual 1.28. At 900 K they nearly cancel, which is why the agreement is so close.

The slope of $\ln(C\sqrt T)$ against $-1/kT$ is 55 meV at 300 K, 71 meV at 600 K and 75 meV at 900 K. A barrier read from $C\sqrt T$ near room temperature would thus be too small by about a quarter in this model. These slopes are for a carrier at the band edge. Averaging over the carrier's kinetic energy at fixed $W$ hardly changes the 300 K value but raises the slopes at 600 K and 900 K to about 80 and 95 meV, above $E_b$. Without the factor $\sqrt T$, a plot of $\ln C$ has a slope smaller by a further $kT/2$, or 42 meV at 300 K. For the logarithm of the cross-section the slope is smaller by $kT$, or 29 meV.

The broadened sum at 300 K, divided by the envelope value, converges as follows:

| Width (meV) | On a line | Midway |
|---|---|---|
| 5 | 1.995 | 0.174 |
| 10 | 1.083 | 0.910 |
| 15 | 0.994 | 0.991 |
| 20 | 0.986 | 0.987 |
| 30 | 0.970 | 0.971 |

Near 15 meV the ripple is gone and the curvature error is below 1 %. Agreement between the columns is not sufficient: at 30 meV they agree, yet both are 3 % low.

The lowest four initial levels hold $1-e^{-4u}=98$ % of the population at 300 K but supply 81 % of the rate. Eight levels supply 99.9 %. At 900 K, eight supply 95 %, 16 supply 99.5 %, and 32 leave out only about 0.001 %. Population alone is a poor cutoff: levels $m=4$ to 7 are sparsely occupied at 300 K, but each overlaps far better with its final state at $p=24$ than the lowest level does.

## What the model leaves out

Each estimate below is for 300 K and changes one assumption with the other inputs fixed.

- **Carrier motion.** Kinetic energy adds to $\Delta E$. A numerical Maxwell average with fixed $W$ multiplies $C$ by 0.68.
- **Mode softening.** A final frequency 5 % lower at fixed $\Delta Q$, treated by diagonalization, multiplies $C$ by 0.47. This change also lowers the final-state relaxation energy by about 10 %; with that energy held fixed instead, the factor is about 0.86.
- **Capture energy.** Lowering $\Delta E$ by 0.05 eV multiplies $C$ by 1.50.
- **Charge.** If the centre carried charge $+e$, Coulomb attraction would raise the carrier density at it. With relative permittivity 12.9, averaging $2\pi\eta/(1-e^{-2\pi\eta})$ over the Maxwell distribution gives a factor of 3.5. Here $\eta=\sqrt{R/\varepsilon}$, $R$ is the hydrogen binding energy scaled by mass and squared permittivity, and $\varepsilon$ is the kinetic energy.

The single-action assumption is judged by the electronic resonance width $\Gamma=2\pi(WQ_c)^2Vg(\varepsilon)$, where $g=(2m/\hbar^2)^{3/2}\sqrt\varepsilon/(4\pi^2)$ is the band density of states per spin. At $\varepsilon=kT$, $\Gamma=0.024$ meV, far below $\hbar\omega$. The corresponding time $\hbar/\Gamma$ is 27 ps. Since $\Gamma$ leaves out the vibrational overlap, which slows the return further, vibrational relaxation within that time is sufficient for neglecting return. The Maxwell distribution requires carrier densities well below the effective band density of states, $2(mkT/2\pi\hbar^2)^{3/2}=4.4\times10^{17}$ cm⁻³.

Beside a real GaAs trap, the phonon energy lies within the lattice spectrum, and the mass and permittivity are close to accepted values. The displacement, coupling and capture energy vary from defect to defect, and measured capture cross-sections span many orders of magnitude, so $2\times10^{-17}$ cm² is not a prediction for GaAs in general. Real defects break the assumption of one harmonic mode with unchanged frequency. A 5 % softening at fixed displacement halves the rate, so the third digit of $C$ tests the numerical method, not the material.
